# Circular Absorption, Berry Curvature and Valley Selection in Two-Band Models: test program

```python
"""Circular absorption and band geometry.

Result under test: for a filled band v and an empty band c, resonant light with
polarization (x +- i y)/sqrt(2) is absorbed at wavevector k with the strength
    S(+-) = (trace of quantum metric +- Berry curvature of v) / 2.
In a massive Dirac valley (index tau = +-1, gap Eg, photon energy w, x = Eg/w)
the absorbed fraction per valley and spin is (pi*alpha/4) * (1 +- tau*x)**2,
so that at the band edge each handedness excites one valley only.
Symbols: h(kx, ky) Bloch Hamiltonian, alpha fine-structure constant.
Dirac model units: eV, nm, fs.  Lattice models: hopping and bond length are 1.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)


def pauli_sum(dx, dy, dz):
    dx, dy, dz = np.broadcast_arrays(dx, dy, dz)
    return (dx[..., None, None] * SX + dy[..., None, None] * SY
            + dz[..., None, None] * SZ)


def strengths(h, kx, ky, sign, step=1e-4):
    """Gaps and S(sign) to every empty band, from velocity matrix elements."""
    energy, u = np.linalg.eigh(h(kx, ky))
    dhx = (h(kx + step, ky) - h(kx - step, ky)) / (2 * step)
    dhy = (h(kx, ky + step) - h(kx, ky - step)) / (2 * step)
    operator = (dhx + sign * 1j * dhy) / np.sqrt(2)
    element = np.swapaxes(u.conj(), -1, -2) @ operator @ u
    gap = energy[..., 1:] - energy[..., :1]
    return gap, np.abs(element[..., 1:, 0])**2 / gap**2


def geometry(h, kx, ky, side=2e-3):
    """Metric gxx, gyy, gxy and curvature of the lowest band from overlaps."""
    r = side / 2

    def low(x, y):
        return np.linalg.eigh(h(x, y))[1][..., :, 0]

    def overlap(a, b):
        return np.sum(a.conj() * b, axis=-1)

    def distance(a, b):
        return (1 - np.abs(overlap(a, b))**2) / side**2

    corner = [low(kx - r, ky - r), low(kx + r, ky - r),
              low(kx + r, ky + r), low(kx - r, ky + r)]
    gxx = distance(low(kx - r, ky), low(kx + r, ky))
    gyy = distance(low(kx, ky - r), low(kx, ky + r))
    gxy = (distance(corner[0], corner[2]) - distance(corner[1], corner[3])) / 4
    loop = 1.0
    for i in range(4):
        loop = loop * overlap(corner[i], corner[(i + 1) % 4])
    return gxx, gyy, gxy, -np.angle(loop) / side**2


# ---- generic two-band and three-band models: pointwise identity ----
rng = np.random.default_rng(7)


def generic_model(n):
    parts = []
    for _ in range(4):
        m = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
        parts.append(0.25 * (m + m.conj().T))
    levels = np.diag(np.linspace(-3, 2, n))

    def h(kx, ky):
        c = [np.sin(kx), np.sin(ky), np.cos(kx + ky), np.cos(kx - 2 * ky)]
        return levels + sum(np.asarray(a)[..., None, None] * p
                            for a, p in zip(c, parts))
    return h


kx_test = rng.uniform(-3, 3, 8)
ky_test = rng.uniform(-3, 3, 8)
single_pair_error = {}
for bands in (2, 3):
    model = generic_model(bands)
    gxx, gyy, gxy, curv = geometry(model, kx_test, ky_test)
    trace = gxx + gyy
    s_plus = strengths(model, kx_test, ky_test, +1)[1]
    s_minus = strengths(model, kx_test, ky_test, -1)[1]
    total_p, total_m = s_plus.sum(-1), s_minus.sum(-1)
    scale = trace.max()
    assert np.max(np.abs(total_p - total_m - curv)) < 1e-4 * scale
    assert np.max(np.abs(total_p + total_m - trace)) < 1e-4 * scale
    pair = s_plus[:, 0] - s_minus[:, 0]
    single_pair_error[bands] = np.max(np.abs(pair - curv)) / scale
    if bands == 2:
        anisotropy = (gxx - gyy)**2 + 4 * gxy**2
        assert np.max(np.abs(4 * total_p * total_m - anisotropy)) < 1e-4 * scale**2
# one pair of bands suffices for two bands, and fails for three
assert single_pair_error[2] < 1e-4 and single_pair_error[3] > 0.01

# ---- golden-rule prefactor of the absorbed fraction, in SI ----
field_si = 1.0e5                                   # V/m
intensity = const.epsilon_0 * const.c * field_si**2 / 2
rate_factor = 2 * np.pi / const.hbar * (const.e * field_si / 2)**2
prefactor = rate_factor / intensity / (2 * np.pi)**2
alpha = const.fine_structure
assert abs(prefactor / alpha - 1) < 1e-7

# ---- massive Dirac valley ----
gap_ev = 1.6
speed = 5.0e5                                      # m/s
delta = gap_ev / 2
hv = const.hbar * speed / const.e * 1e9            # eV nm
hbar_fs = const.hbar / const.e * 1e15              # eV fs


def dirac(tau):
    return lambda kx, ky: pauli_sum(hv * tau * kx, hv * ky, delta)


def dirac_strength(tau, sign, k):
    e = math.hypot(delta, hv * k)
    return hv**2 * (1 + sign * tau * delta / e)**2 / (8 * e**2)


def absorbed(tau, sign, photon):
    return np.pi * alpha / 4 * (1 + sign * tau * gap_ev / photon)**2


print("Gap: %.2f eV; speed: %.2e m/s" % (gap_ev, speed))
print("hbar*v: %.5f eV nm" % hv)
print("pi*alpha: %.5f %%" % (100 * np.pi * alpha))
print("Valley tau=+1; fractions a+ (left), a- (right) per spin")
print("(1.60 eV row: limit from above the gap)")
for photon in (1.6, 1.7, 2.0, 2.4, 3.2):
    k = math.sqrt(max((photon / 2)**2 - delta**2, 0.0)) / hv
    kx, ky = k * math.cos(0.4), k * math.sin(0.4)
    x = gap_ev / photon
    for tau in (1, -1):
        gxx, gyy, gxy, curv = geometry(dirac(tau), kx, ky)
        trace = gxx + gyy
        e = photon / 2
        assert abs(curv - tau * hv**2 * delta / (2 * e**3)) < 1e-5 * trace
        assert abs(trace - hv**2 * (1 + x**2) / (4 * e**2)) < 1e-5 * trace
        for sign in (1, -1):
            s_num = strengths(dirac(tau), kx, ky, sign)[1][0]
            assert abs(s_num - dirac_strength(tau, sign, k)) < 1e-7 * trace
    left = [strengths(dirac(t), kx, ky, 1)[1][0] for t in (1, -1)]
    eta = (left[0] - left[1]) / (left[0] + left[1])
    excess = photon / gap_ev - 1
    assert abs(eta - 2 * x / (1 + x**2)) < 1e-7
    assert abs((1 - eta) - excess**2 / (1 + (1 + excess)**2)) < 1e-7
    curv, trace = (float(q) for q in (left[0] - left[1], left[0] + left[1]))
    print("Photon %.2f eV: k %.4f 1/nm, x %.4f" % (photon, k, x))
    print("  curvature %.5f nm^2, metric trace %.5f nm^2" % (curv, trace))
    print("  a+ %.4f %%, a- %.4f %%, valley polarization %.5f"
          % (100 * absorbed(1, 1, photon), 100 * absorbed(1, -1, photon), eta))

# ---- spectrum from an explicit k sum with a narrow Gaussian line ----
photon, width = 2.4, 0.01
k_grid = np.linspace(0, 5, 4001)[:, None]
angle = np.arange(8)[None, :] * 2 * np.pi / 8 + 0.1
print("k sum at %.2f eV, line width %.3f eV:" % (photon, width))
for sign in (1, -1):
    gap, s = strengths(dirac(1), k_grid * np.cos(angle),
                       k_grid * np.sin(angle), sign)
    line = np.exp(-(gap - photon)**2 / (2 * width**2))
    line = line / (width * np.sqrt(2 * np.pi))
    integrand = k_grid[:, 0] * 2 * np.pi * np.mean((s * line)[..., 0], axis=1)
    value = prefactor * photon * np.sum(integrand) * (k_grid[1, 0] - k_grid[0, 0])
    # residual error: second order in the line width
    assert abs(value / absorbed(1, sign, photon) - 1) < 1e-3
    print("  a%s %.4f %%" % ("+" if sign > 0 else "-", 100 * value))

# ---- dichroic weight: integral of (a+ - a-)/frequency up to a cutoff ----
cutoff = 3.2
k_cut = math.sqrt((cutoff / 2)**2 - delta**2) / hv


def ring(k):
    return 2 * np.pi * k * (strengths(dirac(1), k, 0.0, 1)[1][0]
                            - strengths(dirac(1), k, 0.0, -1)[1][0])


weight = prefactor * quad(ring, 0, k_cut)[0]
from_spectrum = quad(lambda w: (absorbed(1, 1, w) - absorbed(1, -1, w)) / w,
                     gap_ev, cutoff)[0]
assert abs(weight / from_spectrum - 1) < 1e-6
assert abs(weight / (np.pi * alpha * (1 - gap_ev / cutoff)) - 1) < 1e-6
print("Dichroic weight up to %.1f eV: %.6f" % (cutoff, weight))
print("  as a share of pi*alpha: %.4f" % (weight / (np.pi * alpha)))

# ---- circular pulses: time-dependent Schroedinger equation ----
field = field_si * 1e-9                            # V/nm
duration = 20.0                                    # fs, Gaussian envelope
time_step = 0.01                                   # fs


def pulse_excitation(tau, sign, kx, ky):
    energy, u = np.linalg.eigh(dirac(tau)(kx, ky))
    omega = (energy[1] - energy[0]) / hbar_fs
    a, b = complex(u[0, 0]), complex(u[1, 0])
    steps = int(round(12 * duration / time_step))
    for i in range(steps):
        t = -6 * duration + (i + 0.5) * time_step
        amp = field * math.exp(-t * t / (2 * duration**2))
        amp /= math.sqrt(2) * omega * hbar_fs      # e*A/hbar in 1/nm
        px = hv * tau * (kx - amp * math.sin(omega * t))
        py = hv * (ky + sign * amp * math.cos(omega * t))
        e = math.sqrt(px * px + py * py + delta * delta)
        c = math.cos(e * time_step / hbar_fs)
        s = -1j * math.sin(e * time_step / hbar_fs) / e
        a, b = (c * a + s * (delta * a + (px - 1j * py) * b),
                c * b + s * ((px + 1j * py) * a - delta * b))
    return abs(np.vdot(u[:, 1], np.array([a, b])))**2


area = field / (2 * hbar_fs) * duration * math.sqrt(2 * np.pi)   # 1/nm
print("Pulse: field %.1e V/m, duration %.0f fs" % (field_si, duration))
k_pulse = (1.5, 1.0)
print("Excitation at k = (%.1f, %.1f) 1/nm, tau=+1:" % k_pulse)
for sign in (1, -1):
    p = pulse_excitation(1, sign, *k_pulse)
    predicted = area**2 * dirac_strength(1, sign, math.hypot(*k_pulse))
    assert abs(p / predicted - 1) < 2e-3
    print("  %s: solved %.4e, predicted %.4e"
          % ("left " if sign > 0 else "right", p, predicted))
print("Left pulse at the band edge k = 0:")
edge = {tau: pulse_excitation(tau, 1, 0.0, 0.0) for tau in (1, -1)}
assert abs(edge[1] / (area**2 * dirac_strength(1, 1, 0.0)) - 1) < 2e-3
assert edge[-1] < 1e-6 * edge[1]
print("  tau=+1: %.4e; tau=-1 below 1e-6 of it: %s"
      % (edge[1], edge[-1] < 1e-6 * edge[1]))

# ---- sum rule on a square lattice with nonzero Chern number ----
mass = 1.0


def chern_lattice(kx, ky):
    return pauli_sum(np.sin(kx), np.sin(ky), mass + np.cos(kx) + np.cos(ky))


n = 60
cell = 2 * np.pi / n
axis = -np.pi + cell * (np.arange(n) + 0.5)
gx, gy = np.meshgrid(axis, axis, indexing="ij")
chern = np.sum(geometry(chern_lattice, gx, gy, side=cell)[3]) * cell**2 / (2 * np.pi)
lattice_p = np.sum(strengths(chern_lattice, gx, gy, 1)[1]) * cell**2
lattice_m = np.sum(strengths(chern_lattice, gx, gy, -1)[1]) * cell**2
assert abs(abs(chern) - 1) < 1e-8
assert abs((lattice_p - lattice_m) / (2 * np.pi) - chern) < 1e-5
assert lattice_p + lattice_m >= 2 * np.pi * abs(chern)
print("Square lattice, mass %.1f: Chern number %.4f" % (mass, chern))
print("  dichroic weight/(2 pi alpha): %.6f"
      % ((lattice_p - lattice_m) / (2 * np.pi)))
print("  summed weight/(2 pi alpha): %.6f"
      % ((lattice_p + lattice_m) / (2 * np.pi)))

# ---- honeycomb lattice with one bond type changed: edge selection ----
print("Honeycomb edge, |polarization| for bond ratio t1/t:")
for t1 in (1.0, 1.2, 1.6):
    def honeycomb(kx, ky, t1=t1):
        f = (t1 * np.exp(1j * ky)
             + 2 * np.cos(math.sqrt(3) * kx / 2) * np.exp(-0.5j * ky))
        return pauli_sum(f.real, -f.imag, 0.3)
    k_edge = 2 / math.sqrt(3) * math.acos(-t1 / 2)
    polar = []
    for valley in (1, -1):
        gap, sp = strengths(honeycomb, valley * k_edge, 0.0, 1)
        sm = strengths(honeycomb, valley * k_edge, 0.0, -1)[1]
        assert abs(gap[0] - 0.6) < 1e-10           # smallest possible gap
        polar.append((sp[0] - sm[0]) / (sp[0] + sm[0]))
    vx, vy = math.sqrt(3) * math.sqrt(1 - t1**2 / 4), 1.5 * t1
    assert abs(polar[0] + polar[1]) < 1e-6
    assert abs(abs(polar[0]) - 2 * vx * vy / (vx**2 + vy**2)) < 1e-6
    print("  %.1f: %.5f" % (t1, abs(polar[0])))

print("done: every assertion held")
```

It prints:

```
Gap: 1.60 eV; speed: 5.00e+05 m/s
hbar*v: 0.32911 eV nm
pi*alpha: 2.29253 %
Valley tau=+1; fractions a+ (left), a- (right) per spin
(1.60 eV row: limit from above the gap)
Photon 1.60 eV: k 0.0000 1/nm, x 1.0000
  curvature 0.08462 nm^2, metric trace 0.08462 nm^2
  a+ 2.2925 %, a- 0.0000 %, valley polarization 1.00000
Photon 1.70 eV: k 0.8728 1/nm, x 0.9412
  curvature 0.07055 nm^2, metric trace 0.07068 nm^2
  a+ 2.1597 %, a- 0.0020 %, valley polarization 0.99817
Photon 2.00 eV: k 1.8231 1/nm, x 0.8000
  curvature 0.04332 nm^2, metric trace 0.04441 nm^2
  a+ 1.8570 %, a- 0.0229 %, valley polarization 0.97561
Photon 2.40 eV: k 2.7177 1/nm, x 0.6667
  curvature 0.02507 nm^2, metric trace 0.02716 nm^2
  a+ 1.5920 %, a- 0.0637 %, valley polarization 0.92308
Photon 3.20 eV: k 4.2103 1/nm, x 0.5000
  curvature 0.01058 nm^2, metric trace 0.01322 nm^2
  a+ 1.2895 %, a- 0.1433 %, valley polarization 0.80000
k sum at 2.40 eV, line width 0.010 eV:
  a+ 1.5921 %
  a- 0.0637 %
Dichroic weight up to 3.2 eV: 0.011463
  as a share of pi*alpha: 0.5000
Pulse: field 1.0e+05 V/m, duration 20 fs
Excitation at k = (1.5, 1.0) 1/nm, tau=+1:
  left : solved 6.4354e-07, predicted 6.4359e-07
  right: solved 7.6641e-09, predicted 7.6647e-09
Left pulse at the band edge k = 0:
  tau=+1: 1.2271e-06; tau=-1 below 1e-6 of it: True
Square lattice, mass 1.0: Chern number -1.0000
  dichroic weight/(2 pi alpha): -1.000000
  summed weight/(2 pi alpha): 1.425124
Honeycomb edge, |polarization| for bond ratio t1/t:
  1.0: 1.00000
  1.2: 0.96673
  1.6: 0.72928
done: every assertion held
```
